# Barrier Reduction Between Ten-Year Retention and Ten-Nanosecond Switching: verification in Python

```python
"""Barrier reduction between ten-year retention and 10 ns switching.

Result under test: for thermally activated escape with rate
    k = A exp(-E / kT)   and mean time   tau = 1 / k,
equal prefactors A and equal temperature T require
    E_retain - E_switch = kT ln(tau_retain / tau_switch),
about 0.98 eV at 300 K.

Symbols: E barrier (eV), kT thermal energy (eV), A prefactor (1/s),
nu well frequency (1/s), a hop length (nm), z ion charge number,
F field on the ion (V/nm; 1 V/nm = 10 MV/cm), s reduced field
z F a / (pi E), u = h nu / kT.
Rates are checked against the thermal one-way flux over the barrier top
divided by the population of the well, both integrated numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar

K_B = const.k / const.e                 # eV/K
PLANCK = const.h / const.e              # eV s
T_ROOM = 300.0                          # K
T_WARM = 358.15                         # K
KT = K_B * T_ROOM
TAU_RETAIN = 10 * const.Julian_year     # s
TAU_SWITCH = 10e-9                      # s

# Rough typical values for an oxide film in the regime of MgO
HOP = 0.30                              # nm
CHARGE = 2
NU = 6.5e12                             # 1/s
F_BREAK = 1.0                           # V/nm
F_WORK = 0.5                            # V/nm
PERMITTIVITY = 10.0
P_ERROR = 1e-4

# ---------- derived formulas ----------
reduction = KT * np.log(TAU_RETAIN / TAU_SWITCH)
E_retain = KT * np.log(NU * TAU_RETAIN)
E_switch = KT * np.log(NU * TAU_SWITCH)
# mass for which the cosine well has frequency NU, in eV s^2 / nm^2
MASS = E_retain / (2 * HOP**2 * NU**2)
mass_u = MASS * const.e / 1e-18 / const.atomic_mass


def reduced_field(field):
    return CHARGE * field * HOP / (np.pi * E_retain)


def tilted_barrier(field):
    s = reduced_field(field)
    return E_retain * (np.sqrt(1 - s**2) - s * np.arccos(s))


def softened_prefactor(field):
    return NU * (1 - reduced_field(field)**2)**0.25


def lifetime(field, temperature):
    exponent = tilted_barrier(field) / (K_B * temperature)
    return np.exp(exponent) / softened_prefactor(field)


# ---------- independent numerical road ----------
def flux_rate(potential, x_left, x_top, thermal):
    """One-way thermal flux through x_top per particle in the well."""
    w = np.linspace(0, 12, 4001)        # velocity / sqrt(kT/m)
    gauss = np.exp(-w**2 / 2)
    mean_w = simpson(w * gauss, x=w) / (2 * simpson(gauss, x=w))
    x = np.linspace(x_left, x_top, 8001)
    weight = np.exp(-(potential(x) - potential(x_top)) / thermal)
    return mean_w * np.sqrt(thermal / MASS) / simpson(weight, x=x)


def cut_harmonic_barrier(tau, frequency):
    """Barrier of a cut-off harmonic well whose flux lifetime is tau."""
    stiffness = MASS * (2 * np.pi * frequency)**2

    def mismatch(barrier):
        edge = np.sqrt(2 * barrier / stiffness)
        rate = flux_rate(lambda x: stiffness * x**2 / 2, -edge, edge, KT)
        return np.log(rate * tau)
    return brentq(mismatch, 0.1, 2.0, xtol=1e-12)


def tilted_potential(x, field):
    cosine = E_retain / 2 * (1 - np.cos(2 * np.pi * x / HOP))
    return cosine - CHARGE * field * x


def searched_extrema(field):
    opts = {"xatol": 1e-11}
    low = minimize_scalar(lambda x: tilted_potential(x, field),
                          bounds=(-HOP / 4, HOP / 4),
                          method="bounded", options=opts)
    top = minimize_scalar(lambda x: -tilted_potential(x, field),
                          bounds=(HOP / 4, 3 * HOP / 4),
                          method="bounded", options=opts)
    return low.x, top.x


def flux_lifetime(field, temperature):
    x_top = searched_extrema(field)[1]
    return 1 / flux_rate(lambda x: tilted_potential(x, field),
                         x_top - HOP, x_top, K_B * temperature)


# Main result: barriers solved from flux lifetimes, equal prefactors
barrier_long = cut_harmonic_barrier(TAU_RETAIN, NU)
barrier_short = cut_harmonic_barrier(TAU_SWITCH, NU)
reduction_numeric = barrier_long - barrier_short
assert abs(reduction_numeric - reduction) < 1e-5
assert abs(reduction - 0.98) < 0.005

# The common prefactor cancels, an unequal one does not
other = (cut_harmonic_barrier(TAU_RETAIN, 10 * NU)
         - cut_harmonic_barrier(TAU_SWITCH, 10 * NU))
assert abs(other - reduction) < 1e-5
unequal = cut_harmonic_barrier(TAU_RETAIN, 10 * NU) - barrier_short
decade_cost = KT * np.log(10)
assert abs(unequal - reduction - decade_cost) < 1e-5

# Error targets: survival built up from many small time steps
error_cost = KT * np.log(np.log(1 / P_ERROR) / -np.log1p(-P_ERROR))
E_safe = KT * np.log(NU * TAU_RETAIN / -np.log1p(-P_ERROR))
E_write = E_safe - reduction - error_cost
STEPS = 1_000_000


def stepped_survival(barrier, duration):
    hop_chance = NU * np.exp(-barrier / KT) * duration / STEPS
    return np.prod(np.full(STEPS, 1 - hop_chance))


lost = 1 - stepped_survival(E_safe, TAU_RETAIN)
unwritten = stepped_survival(E_write, TAU_SWITCH)
assert abs(lost / P_ERROR - 1) < 1e-3
assert abs(unwritten / P_ERROR - 1) < 1e-3

# Tilted barrier: closed form against search; linear law is a lower bound
for test_field in (0.3, 1.0, 2.5, 4.0):
    x_low, x_high = searched_extrema(test_field)
    found = (tilted_potential(x_high, test_field)
             - tilted_potential(x_low, test_field))
    assert abs(found - tilted_barrier(test_field)) < 1e-8
    assert found > E_retain - CHARGE * test_field * HOP / 2

# Field alone at room temperature
F_linear = 2 * reduction / (CHARGE * HOP)
F_limit = np.pi * E_retain / (CHARGE * HOP)
F_full = brentq(lambda f: np.log(lifetime(f, T_ROOM) / TAU_SWITCH),
                0.01, 0.99 * F_limit)
soft_cost = KT * np.log(NU / softened_prefactor(F_full))
lorentz = (PERMITTIVITY + 2) / 3


# Heat, with and without a field
def switching_temperature(field):
    log_term = np.log(softened_prefactor(field) * TAU_SWITCH)
    return tilted_barrier(field) / (K_B * log_term)


T_hot = switching_temperature(F_WORK)
T_heat_only = switching_temperature(0.0)
true_lowering = E_retain - tilted_barrier(F_WORK)
E_effective = tilted_barrier(F_WORK) * T_ROOM / T_hot

# Harmonic-well lifetimes against full flux integrals; the 4 percent
# allows for the anharmonic correction, of order kT / (4 E)
cases = [(0.0, T_ROOM), (F_full, T_ROOM), (F_BREAK, T_ROOM),
         (F_WORK, T_hot), (0.0, T_heat_only), (0.0, T_WARM)]
worst = 0.0
for case in cases:
    deviation = abs(flux_lifetime(*case) / lifetime(*case) - 1)
    worst = max(worst, deviation)
assert worst < 0.04
heated_reduction = KT * np.log(flux_lifetime(0.0, T_ROOM)
                               / flux_lifetime(F_WORK, T_hot))
assert abs(heated_reduction - reduction) < 0.04 * KT


# Quantum factor of the rate: discrete well levels and tunnelling
def quantum_factor(u):
    return np.sinh(u / 2) / np.sin(u / 2)


u_room = PLANCK * NU / KT
u_soft = PLANCK * softened_prefactor(F_full) / KT
for u in (u_room, u_soft):
    levels = np.arange(400)
    well_ratio = (1 / u) / np.sum(np.exp(-u * (levels + 0.5)))
    passing = quad(lambda y: np.exp(-y) / (1 + np.exp(-2*np.pi*y/u)),
                   -30, 60, points=[-2, 0, 2], limit=400)[0]
    assert abs(well_ratio * passing / quantum_factor(u) - 1) < 1e-6
quantum_cost = KT * np.log(quantum_factor(u_room) / quantum_factor(u_soft))

# ---------- output ----------
print(f"temperature: {T_ROOM:.0f} K")
print(f"thermal energy kT: {KT:.6f} eV")
print(f"mean retention time: {TAU_RETAIN:.5e} s")
print(f"mean switching time: {TAU_SWITCH:.1e} s")
print(f"time ratio: {TAU_RETAIN / TAU_SWITCH:.5e}")
print(f"ln(time ratio): {np.log(TAU_RETAIN / TAU_SWITCH):.4f}")
print(f"required barrier reduction: {reduction:.4f} eV")
print(f"same, from flux integrals: {reduction_numeric:.4f} eV")
print(f"same, main result converted: {reduction * const.e:.4e} J")
print(f"fraction lost after one mean time: {1 - np.exp(-1):.3f}")
print(f"well frequency: {NU:.2e} 1/s")
print(f"hop length: {HOP:.2f} nm")
print(f"ion charge number: {CHARGE}")
print(f"mass implied by cosine well: {mass_u:.1f} u")
print(f"retention barrier: {E_retain:.4f} eV")
print(f"switching barrier: {E_switch:.4f} eV")
print(f"cost of tenfold prefactor ratio: {decade_cost:.4f} eV")
print(f"cost of twofold prefactor ratio: {KT * np.log(2):.4f} eV")
print(f"error target, each operation: {P_ERROR:.0e}")
print(f"extra reduction for error targets: {error_cost:.4f} eV")
print(f"total with error targets: {reduction + error_cost:.4f} eV")
print(f"rough breakdown field: {10 * F_BREAK:.1f} MV/cm")
print(f"field needed, linear law: {10 * F_linear:.1f} MV/cm")
print(f"field needed, full barrier: {10 * F_full:.1f} MV/cm")
print(f"reduced field s there: {reduced_field(F_full):.3f}")
print(f"full barrier there: {tilted_barrier(F_full):.4f} eV")
print(f"needed / breakdown field: {F_full / F_BREAK:.2f}")
print(f"rough relative permittivity: {PERMITTIVITY:.0f}")
print(f"Lorentz field factor: {lorentz:.2f}")
print(f"barrier at breakdown field: {tilted_barrier(F_BREAK):.4f} eV")
print(f"mean time at that field, 300 K: {lifetime(F_BREAK, T_ROOM):.2e} s")
print(f"working field: {10 * F_WORK:.1f} MV/cm")
print(f"true lowering at working field: {true_lowering:.4f} eV")
print(f"barrier at working field: {tilted_barrier(F_WORK):.4f} eV")
print(f"temperature needed with that field: {T_hot:.0f} K")
print(f"effective 300 K barrier when hot: {E_effective:.4f} eV")
print(f"effective reduction, flux integrals: {heated_reduction:.4f} eV")
print(f"temperature needed, heat alone: {T_heat_only:.0f} K")
print(f"warm storage temperature: {T_WARM:.2f} K")
print(f"mean retention when warm: {lifetime(0.0, T_WARM):.2e} s")
warm_reduction = reduction * T_WARM / T_ROOM
print(f"reduction if both times hold warm: {warm_reduction:.4f} eV")
print(f"field softening adds: {soft_cost:.4f} eV")
print(f"u = h nu / kT at 300 K: {u_room:.3f}")
print(f"quantum rate factor, retention: {quantum_factor(u_room):.3f}")
print(f"quantum rate factor, switching: {quantum_factor(u_soft):.3f}")
print(f"quantum change of reduction: {quantum_cost:.5f} eV")
print(f"largest anharmonic lifetime error: {100 * worst:.1f} percent")
print("done: every assertion held")
```

It prints:

```
temperature: 300 K
thermal energy kT: 0.025852 eV
mean retention time: 3.15576e+08 s
mean switching time: 1.0e-08 s
time ratio: 3.15576e+16
ln(time ratio): 37.9906
required barrier reduction: 0.9821 eV
same, from flux integrals: 0.9821 eV
same, main result converted: 1.5736e-19 J
fraction lost after one mean time: 0.632
well frequency: 6.50e+12 1/s
hop length: 0.30 nm
ion charge number: 2
mass implied by cosine well: 16.1 u
retention barrier: 1.2686 eV
switching barrier: 0.2865 eV
cost of tenfold prefactor ratio: 0.0595 eV
cost of twofold prefactor ratio: 0.0179 eV
error target, each operation: 1e-04
extra reduction for error targets: 0.2955 eV
total with error targets: 1.2776 eV
rough breakdown field: 10.0 MV/cm
field needed, linear law: 32.7 MV/cm
field needed, full barrier: 41.3 MV/cm
reduced field s there: 0.622
full barrier there: 0.2833 eV
needed / breakdown field: 4.13
rough relative permittivity: 10
Lorentz field factor: 4.00
barrier at breakdown field: 0.9830 eV
mean time at that field, 300 K: 5.06e+03 s
working field: 5.0 MV/cm
true lowering at working field: 0.1464 eV
barrier at working field: 1.1222 eV
temperature needed with that field: 1175 K
effective 300 K barrier when hot: 0.2865 eV
effective reduction, flux integrals: 0.9817 eV
temperature needed, heat alone: 1328 K
warm storage temperature: 358.15 K
mean retention when warm: 1.09e+05 s
reduction if both times hold warm: 1.1725 eV
field softening adds: 0.0032 eV
u = h nu / kT at 300 K: 1.040
quantum rate factor, retention: 1.094
quantum rate factor, switching: 1.073
quantum change of reduction: 0.00051 eV
largest anharmonic lifetime error: 2.5 percent
done: every assertion held
```
